# Through-Thickness Spinodal Stability of a Thin Silicate Film: test program

```python
# RESULT UNDER TEST
# A film with neutral, no-flux faces and uniform composition c0 inside the
# spinodal is linearly stable against decomposition through its thickness
# if L < Lc = pi*sqrt(K/(-A)), half the critical spinodal wavelength.
# Energy per cation site: f(c) + (K/2)*(dc/dz)^2, and A = f''(c0) < 0.
# c: fraction of LaO1.5 among cations; Omega: regular-solution energy (eV);
# a: cation spacing (nm); K: gradient coefficient (eV nm^2);
# M: mobility (nm^2/(eV s)); g: curvature of face energy (eV nm).
# Material inputs are rough values in the regime of lanthanum silicate.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar

kB = const.k / const.e
T, c0, Omega, a = 1273.0, 0.25, 0.35, 0.32
D_cm2 = 1e-15
D = D_cm2 * 1e14                     # nm^2/s
anneal = 30.0
L_thin, L_thick = 0.8, 1.6
kT = kB * T


def f(c):
    return Omega*c*(1-c) + kT*(c*np.log(c) + (1-c)*np.log(1-c))


def f1(c):
    return Omega*(1-2*c) + kT*np.log(c/(1-c))


def f2(c, temp=T):
    return kB*temp/(c*(1-c)) - 2*Omega


def f3(c):
    return kT*(1/(1-c)**2 - 1/c**2)


def f4(c):
    return 2*kT*(1/(1-c)**3 + 1/c**3)


A = f2(c0)
K = Omega*a**2/3
M = D*c0*(1-c0)/kT
kc = np.sqrt(-A/K)
Lc = np.pi/kc


def rate(L, n=1):
    k = n*np.pi/L
    return -M*k**2*(A + K*k**2)


# Curvature of the free energy from finite differences of f itself.
h = 1e-3
assert abs((f(c0+h) - 2*f(c0) + f(c0-h))/h**2 - A) < 1e-3*abs(A)

# Gradient coefficient from an explicit bond sum on a simple cubic lattice.
planes = 200
i = np.arange(planes)
wave = 2*np.pi/planes
prof = c0 + 0.1*np.cos(wave*i)
up = np.roll(prof, -1)
bond_energy = np.mean(Omega/6*(prof*(1-up) + up*(1-prof))
                      + 2*Omega/6*2*prof*(1-prof))
excess = bond_energy - np.mean(Omega*prof*(1-prof))
slope = -0.1*wave/a*np.sin(wave*i)
assert abs(excess/np.mean(K/2*slope**2) - 1) < 1e-3


# Discretized second variation of the energy, straight from its definition.
def laplacian(L, N):
    G = np.diff(np.eye(N), axis=0)/(L/N)
    return G.T @ G


def hessian(L, N=200, g=0.0, curv=A):
    H = curv*np.eye(N) + K*laplacian(L, N)
    H[0, 0] += g*N/L
    H[-1, -1] += g*N/L
    return H


def lowest(L, g=0.0, curv=A, N=200):
    J = np.ones((N, N))/N            # projector on the forbidden mean change
    P = np.eye(N) - J
    return np.linalg.eigvalsh(P @ hessian(L, N, g, curv) @ P + 100*J)[0]


def threshold(g):
    return 2/kc*(np.pi/2 + np.arctan(g/(K*kc)))


Lc_num = brentq(lowest, 0.4*Lc, 1.9*Lc, xtol=1e-6)
assert abs(Lc_num/Lc - 1) < 1e-3
g_bond = a*Omega/3                   # curvature left by one missing bond
for g in (-g_bond, g_bond):
    # Face terms sit half a cell inside the face: error of order 1/N.
    num = brentq(lambda L: lowest(L, g), 0.3*Lc, 1.9*Lc, xtol=1e-6)
    assert abs(num/threshold(g) - 1) < 0.015


# Full nonlinear evolution with composition-dependent mobility.
def measured_rate(L, t1, t2, N=32):
    dz = L/N
    z = (np.arange(N) + 0.5)/N
    start = z**3 - np.mean(z**3)

    def rhs(t, c):
        grad = np.concatenate(([0], np.diff(c)/dz, [0]))
        mu = f1(c) - K*np.diff(grad)/dz
        mid = (c[1:] + c[:-1])/2
        flux = -D*mid*(1-mid)/kT*np.diff(mu)/dz
        return -np.diff(np.concatenate(([0], flux, [0])))/dz

    sol = solve_ivp(rhs, (0, t2), c0 + 1e-3*start, method="Radau",
                    t_eval=[t1, t2], rtol=1e-8, atol=1e-11)
    assert sol.success
    size = np.linalg.norm(sol.y - c0, axis=0)
    return np.log(size[1]/size[0])/(t2-t1)


R_thin_num = measured_rate(L_thin, 5, 15)
R_thick_num = measured_rate(L_thick, 20, 40)
assert R_thin_num < 0 < R_thick_num
assert abs(R_thin_num/rate(L_thin) - 1) < 0.02
assert abs(R_thick_num/rate(L_thick) - 1) < 0.02

# Lateral modulation of the thin film: scan the in-plane wave number.
R_lat = M*A**2/(4*K)
lap = laplacian(L_thin, 40)
best = (-np.inf, 0)
for q in np.linspace(0.02, 1.2, 237)*kc:
    S = lap + q**2*np.eye(40)
    top = np.linalg.eigvalsh(-M*(A*S + K*S @ S))[-1]
    best = max(best, (top, q))
lam_lat = 2*np.pi*np.sqrt(2)/kc
assert abs(best[0]/R_lat - 1) < 1e-3
assert abs(2*np.pi/best[1]/lam_lat - 1) < 0.01

# Opposite linear preferences of the two faces: static grading.
w = 0.001                            # eV per surface cation
grading = w*a/(K*kc)*np.tan(kc*L_thin/2)
N = 400
force = np.zeros(N)
force[0], force[-1] = -w*a*N/L_thin, w*a*N/L_thin
response = np.linalg.solve(hessian(L_thin, N), -force)
assert abs(np.mean(response)) < 1e-8
assert abs(abs(response[-1])/grading - 1) < 0.02
w_bond = Omega/6*(1-2*c0)


# Finite amplitudes: minimize the full energy over conserved cosine modes.
modes = np.arange(1, 11)
y = (np.arange(200) + 0.5)/200
cosines = np.cos(np.pi*np.outer(modes, y))


def relax(comp, L, first, second):
    k2 = (modes*np.pi/L)**2

    def energy(u):
        amp = u/modes
        c = np.clip(comp + amp @ cosines, 1e-7, 1-1e-7)
        value = np.mean(f(c) - f(comp)) + K/4*np.sum(k2*amp**2)
        grad = cosines @ (f1(c) - f1(comp))/y.size + K/2*k2*amp
        return value, grad/modes

    u = np.zeros(modes.size)
    u[0], u[1] = first, 2*second
    out = minimize(energy, u, jac=True, method="BFGS",
                   options={"gtol": 1e-10, "maxiter": 2000})
    return out.fun, out.x/modes


def quartic(c):
    return f4(c)/64 - f3(c)**2/(192*abs(f2(c)))


E_thin, amp_thin = relax(c0, L_thin, 0.1, 0.01)
assert np.max(np.abs(amp_thin)) < 1e-4
L_near = 1.001*Lc
amp_pred = np.sqrt(-(A + K*(np.pi/L_near)**2)/(8*quartic(c0)))
E_near, amp_near = relax(c0, L_near, 0.02, 0.0)
assert E_near < 0 and abs(abs(amp_near[0])/amp_pred - 1) < 0.03
c_sub = 0.21
Lc_sub = np.pi*np.sqrt(K/-f2(c_sub))
E_sub, amp_sub = relax(c_sub, 0.99*Lc_sub, 0.06, 0.018)
assert quartic(c_sub) < 0 and E_sub < -1e-7
assert lowest(0.99*Lc_sub, curv=f2(c_sub)) > 0
c_spin = brentq(f2, 0.05, 0.5)
c_change = brentq(quartic, c_spin + 0.003, c0)


# Discrete planes with compensated faces.
def plane_curvature(n):
    G = np.diff(np.eye(n), axis=0)
    return A + Omega/3*np.linalg.eigvalsh(G.T @ G)[1]


n_stable = max(n for n in range(2, 20) if plane_curvature(n) > 0)
assert abs(n_stable*a - Lc) < a

# Coherency strain with in-plane lengths fixed by the film as a whole.
E_GPa, nu, eta = 80.0, 0.25, 0.02
lame, shear = nu/((1+nu)*(1-2*nu)), 1/(2*(1+nu))   # for unit Young modulus
elastic = minimize_scalar(lambda e: lame/2*(e-2)**2 + shear*(2+e**2)).fun
assert abs(elastic*(1-nu) - 1) < 1e-6
A_el = 2*eta**2*E_GPa*1e9/(1-nu)*(a*1e-9)**3/const.e
Lc_el = np.pi*np.sqrt(K/-(A + A_el))

# Thermal amplitude of the first mode, uniform across a 10 nm x 10 nm patch.
stiff = A + K*(np.pi/L_thin)**2
sites = 100*L_thin/a**3
rms = np.sqrt(2*kT/(sites*stiff))
shape = np.cos(np.pi*(np.arange(200)+0.5)/200)
unit_energy = sites*(shape @ hessian(L_thin) @ shape)/(2*200)
amps = np.linspace(-10*rms, 10*rms, 4001)
weight = np.exp(-unit_energy*amps**2/kT)
assert abs(np.sqrt(np.sum(weight*amps**2)/np.sum(weight))/rms - 1) < 1e-3

# Cooling: temperature at which the thin film becomes marginal.
T_cross = c0*(1-c0)*(2*Omega - K*(np.pi/L_thin)**2)/kB
T_num = brentq(lambda t: lowest(L_thin, curv=f2(c0, t)), 700, 1500)
assert abs(T_num/T_cross - 1) < 1e-3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature T", T, "K")
show("Thermal energy kB*T", kT, "eV")
show("Composition c0 (LaO1.5 cation fraction)", c0)
show("Interaction energy Omega", Omega, "eV")
show("Regular-solution critical temperature", Omega/(2*kB), "K")
show("Spinodal composition, silica-rich side", c_spin)
show("Cation spacing a", a, "nm")
show("Diffusivity D", D_cm2, "cm2/s")
show("Anneal time", anneal, "s")
show("Curvature A", A, "eV")
show("Gradient coefficient K", K, "eV nm2")
show("Mobility M", M, "nm2/(eV s)")
show("Critical wave number kc", kc, "1/nm")
show("Critical wavelength", 2*Lc, "nm")
show("Critical thickness Lc, formula", Lc, "nm", 5)
show("Critical thickness, numerical Hessian", Lc_num, "nm", 5)
show("Thin film thickness", L_thin, "nm")
show("Thin film n=1 rate, formula", rate(L_thin), "1/s")
show("Thin film rate, nonlinear evolution", R_thin_num, "1/s")
show("Thick film thickness", L_thick, "nm")
show("Thick film n=1 rate, formula", rate(L_thick), "1/s")
show("Thick film n=2 rate, formula", rate(L_thick, 2), "1/s")
show("Thick film rate, nonlinear evolution", R_thick_num, "1/s")
show("Fastest lateral growth rate, any thickness", R_lat, "1/s")
show("Fastest lateral wavelength", lam_lat, "nm")
show("Lateral growth factor in the anneal", np.exp(R_lat*anneal))
show("kc*a (continuum needs this small)", kc*a)
show("Largest stable number of cation planes", n_stable)
show("Its thickness", n_stable*a, "nm")
show("Mode curvature at that number", plane_curvature(n_stable), "eV")
show("Mode curvature, one plane more", plane_curvature(n_stable+1), "eV")
show("Missing-bond face curvature per cation", 1e3*Omega/3, "meV")
show("Lc with that face curvature", threshold(g_bond), "nm")
show("Lc with its negative", threshold(-g_bond), "nm")
show("Missing-bond face preference per cation", 1e3*w_bond, "meV")
show("Thin film face deviation per meV, opposite faces", grading)
show("Young modulus", E_GPa, "GPa")
show("Poisson ratio", nu)
show("Linear misfit per unit composition", eta)
show("Elastic addition to A", A_el, "eV")
show("Lc with coherency strain", Lc_el, "nm")
show("Thermal rms n=1 amplitude, 10 nm x 10 nm", rms)
show("Thin film marginal temperature on cooling", T_cross, "K")
show("Quartic coefficient at c0", quartic(c0), "eV")
show("Amplitude at 1.001 Lc, predicted", amp_pred)
show("Amplitude at 1.001 Lc, minimized", abs(amp_near[0]))
show("Composition where quartic coefficient vanishes", c_change)
show("Second test composition", c_sub)
show("Lc at second composition", Lc_sub, "nm")
show("Its quartic coefficient", quartic(c_sub), "eV")
show("Its decomposed minus uniform energy at 0.99 Lc", E_sub, "eV/cation")
show("Its decomposed n=1 amplitude at 0.99 Lc", abs(amp_sub[0]))
print("all tests passed")
```

Output:

```
Temperature T: 1273 K
Thermal energy kB*T: 0.1097 eV
Composition c0 (LaO1.5 cation fraction): 0.25
Interaction energy Omega: 0.35 eV
Regular-solution critical temperature: 2031 K
Spinodal composition, silica-rich side: 0.1946
Cation spacing a: 0.32 nm
Diffusivity D: 1e-15 cm2/s
Anneal time: 30 s
Curvature A: -0.1149 eV
Gradient coefficient K: 0.01195 eV nm2
Mobility M: 0.1709 nm2/(eV s)
Critical wave number kc: 3.102 1/nm
Critical wavelength: 2.026 nm
Critical thickness Lc, formula: 1.0128 nm
Critical thickness, numerical Hessian: 1.0128 nm
Thin film thickness: 0.8 nm
Thin film n=1 rate, formula: -0.1826 1/s
Thin film rate, nonlinear evolution: -0.1821 1/s
Thick film thickness: 1.6 nm
Thick film n=1 rate, formula: 0.04539 1/s
Thick film n=2 rate, formula: -0.1826 1/s
Thick film rate, nonlinear evolution: 0.04538 1/s
Fastest lateral growth rate, any thickness: 0.04725 1/s
Fastest lateral wavelength: 2.865 nm
Lateral growth factor in the anneal: 4.127
kc*a (continuum needs this small): 0.9926
Largest stable number of cation planes: 3
Its thickness: 0.96 nm
Mode curvature at that number: 0.001726 eV
Mode curvature, one plane more: -0.0466 eV
Missing-bond face curvature per cation: 116.7 meV
Lc with that face curvature: 1.522 nm
Lc with its negative: 0.504 nm
Missing-bond face preference per cation: 29.17 meV
Thin film face deviation per meV, opposite faces: 0.02521
Young modulus: 80 GPa
Poisson ratio: 0.25
Linear misfit per unit composition: 0.02
Elastic addition to A: 0.01745 eV
Lc with coherency strain: 1.1 nm
Thermal rms n=1 amplitude, 10 nm x 10 nm: 0.03601
Thin film marginal temperature on cooling: 1122 K
Quartic coefficient at c0: 0.1172 eV
Amplitude at 1.001 Lc, predicted: 0.01564
Amplitude at 1.001 Lc, minimized: 0.01566
Composition where quartic coefficient vanishes: 0.2232
Second test composition: 0.21
Lc at second composition: 1.744 nm
Its quartic coefficient: -0.3409 eV
Its decomposed minus uniform energy at 0.99 Lc: -0.0002126 eV/cation
Its decomposed n=1 amplitude at 0.99 Lc: 0.2247
all tests passed
```
